# Classical electron density in a long undoped cylindrical gate-all-around channel

## 1. The physical situation

A thin silicon cylinder is wrapped in an insulator and then in a metal gate. The silicon is undoped, so with the gate low it is almost empty of mobile charge. A positive gate voltage draws electrons in from the source and drain. By symmetry, the charge on the surrounding gate exerts no net radial force inside it. The electrons' mutual repulsion drives them towards the wall, while thermal motion opposes their piling up there. How is the electron density then distributed between the axis and the wall?

Let $r$ be the distance from the axis, $R$ the channel radius, $\varepsilon$ the channel permittivity and $q>0$ the elementary charge. The answer derived below is

$$n(r)=\frac{n_0}{(1-Br^2)^2},\qquad B=\frac{q^2n_0}{8\varepsilon kT},\qquad BR^2<1 .$$

The quantity $B$ does not depend on $r$, but it is not a material constant. It is proportional to the axis density $n_0$, which the gate sets.

The result is exact for a model with these assumptions:

- The channel has no dopants or fixed charge, and its permittivity is uniform.
- Electrons obey Boltzmann statistics, and holes are negligible.
- Each electron responds only to the average potential, so correlations between individual electrons are ignored.
- The potential varies so slowly along the channel that its axial curvature can be dropped.
- No current flows radially, so the electron quasi-Fermi potential $V$ is the same at every $r$ in a cross-section.

The last condition follows from the electron current density $J_r=-q\mu n\,dV/dr$, with $\mu$ the mobility: if $J_r=0$ and $n>0$, then $dV/dr=0$. Along the channel $V$ may change slowly, and the derivation applies to each cross-section separately.

## 2. The radial equation

Let $\psi$ be the electrostatic potential, with its zero chosen so that

$$n=n_i\,e^{q(\psi-V)/kT},\tag{1}$$

where $n_i$ is the intrinsic density. Electrons carry charge $-q$, so Poisson's equation $\nabla^2\psi=-\rho/\varepsilon$ with $\rho=-qn$ gives, for circular symmetry and no axial curvature,

$$\frac1r\frac{d}{dr}\left(r\frac{d\psi}{dr}\right)=\frac{qn}{\varepsilon}.\tag{2}$$

The right side is positive, so the potential rises from the axis to the wall.

Define $u=\ln(n/n_0)$. By (1), $u=q[\psi(r)-\psi(0)]/kT$. Multiplying (2) by $q/kT$ gives

$$\frac1r\frac{d}{dr}\left(r\frac{du}{dr}\right)=\frac{e^u}{L^2},\qquad L^2=\frac{\varepsilon kT}{q^2n_0}.\tag{3}$$

The length $L$ is the Debye length at the axis density. By definition $u(0)=0$. Multiplying (3) by $r$ and integrating outwards, with no line charge on the axis, gives

$$s\equiv r\frac{du}{dr}=\frac1{L^2}\int_0^r r'e^{u(r')}dr'.\tag{4}$$

So $s$ measures the charge enclosed within $r$. It vanishes on the axis and is positive elsewhere. Near the axis $e^u\to1$, hence $s\approx r^2/(2L^2)$.

## 3. Solving it without guessing

Equation (3) contains $r$ explicitly. To remove it, set $t=\ln r$, so that $r\,d/dr=d/dt$. Multiplying (3) by $r^2$ gives

$$\frac{d^2u}{dt^2}=\frac{r^2e^u}{L^2}=\frac{e^{u+2t}}{L^2}.$$

Now put $w=u+2t$. The added term is linear in $t$ and has no second derivative, so

$$\frac{d^2w}{dt^2}=\frac{e^w}{L^2}.\tag{5}$$

Multiply by $dw/dt$. Both sides become total derivatives, and integration gives

$$\frac12\left(\frac{dw}{dt}\right)^2-\frac{e^w}{L^2}=C.\tag{6}$$

The axis fixes $C$. There $dw/dt=s+2\to2$, and $e^w=r^2e^u\to0$. Therefore $C=2$. A nonzero $s$ on the axis would change $C$, but by Gauss's law it would mean a line charge there, which the channel does not contain.

Since $dw/dt=s+2$, equation (6) gives

$$\frac{e^w}{L^2}=\frac{(s+2)^2}{2}-2=\frac{s^2+4s}{2}.$$

By (5) the left side is $d^2w/dt^2=ds/dt$. Hence

$$\frac{ds}{dt}=\frac{s(s+4)}2.\tag{7}$$

Separate the variables and use

$$\frac1{s(s+4)}=\frac14\left(\frac1s-\frac1{s+4}\right).$$

Integration gives

$$\frac14\ln\frac{s}{s+4}=\frac t2+\text{constant}.$$

Multiplying by 4 and exponentiating turns $e^{2t}$ into $r^2$:

$$\frac{s}{s+4}=Br^2.\tag{8}$$

Near the axis the left side tends to $s/4\approx r^2/(8L^2)$, so

$$B=\frac1{8L^2}=\frac{q^2n_0}{8\varepsilon kT}.$$

Solve (8) for $s$: from $s=Br^2s+4Br^2$,

$$s=\frac{4Br^2}{1-Br^2},\qquad \frac{du}{dr}=\frac sr=\frac{4Br}{1-Br^2}.\tag{9}$$

The derivative of $1-Br^2$ is $-2Br$. Integrating from the axis with $u(0)=0$ therefore gives

$$u=-2\ln(1-Br^2),\qquad n=n_0e^u=\frac{n_0}{(1-Br^2)^2}.\tag{10}$$

Each step followed from the equation and the axis conditions, so for a given $n_0$ this is the only regular solution. Substitution confirms the factors:

$$\frac1r\frac{d}{dr}\frac{4Br^2}{1-Br^2}
=\frac1r\,\frac{8Br(1-Br^2)+8B^2r^3}{(1-Br^2)^2}
=\frac{8B}{(1-Br^2)^2}=\frac{e^u}{L^2}.$$

A direct numerical integration of (3) from the axis, compared with (10) for $r$ between $0.1L$ and $2.6L$, gave a largest relative density difference of $2\times10^{-11}$.

## 4. Enclosed charge and a ceiling on the axis density

The solution diverges at $r=1/\sqrt B=\sqrt8\,L$. This radius must lie outside the channel, so $BR^2<1$, which means

$$n_0<n_{\max}\equiv\frac{8\varepsilon kT}{q^2R^2}.\tag{11}$$

In this model, raising the gate voltage cannot push the axis density past $n_{\max}$. Further charge accumulates mainly nearer the wall, while the potential on the axis levels off.

The number of electrons per unit length is

$$N=2\pi n_0\int_0^R\frac{r\,dr}{(1-Br^2)^2}.$$

With $y=1-Br^2$ and $r\,dr=-dy/(2B)$,

$$N=\frac{\pi n_0}{B}\left(\frac1{1-BR^2}-1\right)=\frac{\pi R^2n_0}{1-BR^2}.\tag{12}$$

Define $x=BR^2/(1-BR^2)$. Substituting $n_0=8\varepsilon kTB/q^2$ into (12) gives

$$N=\frac{8\pi\varepsilon kT}{q^2}\,x.\tag{13}$$

Thus $x$ is a dimensionless line density. Inverting its definition gives $BR^2=x/(1+x)$ and $1-BR^2=1/(1+x)$, so

$$n_0=n_{\max}\frac{x}{1+x},\qquad n(R)=n_{\max}\,x(1+x).\tag{14}$$

The ratio of wall density to axis density is $(1+x)^2$.

## 5. How the gate fixes $B$

Let the insulator have thickness $t_{ox}$, permittivity $\varepsilon_{ox}$ and no charge in it or at its interface. The channel charge per length is $-qN$, so Gauss's law in the insulator gives $d\psi/dr=qN/(2\pi\varepsilon_{ox}r)$. Integrating from $R$ to $R+t_{ox}$, the potential rises by

$$\frac{qN}{C_{ox}},\qquad C_{ox}=\frac{2\pi\varepsilon_{ox}}{\ln(1+t_{ox}/R)},$$

where $C_{ox}$ is a capacitance per length. On the scale of (1), the gate potential is $V_G-\Delta\phi$, with $\Delta\phi$ the gate's work-function offset from the intrinsic level. Hence

$$V_G-\Delta\phi=\psi(R)+\frac{qN}{C_{ox}}.$$

From (1) and (14), $\psi(R)=V+(kT/q)\ln[n_{\max}x(1+x)/n_i]$. Inserting this and (13), then multiplying by $q/kT$, gives

$$\frac{q(V_G-\Delta\phi-V)}{kT}=\ln\frac{n_{\max}}{n_i}+\ln x+\ln(1+x)+\kappa x,\qquad \kappa=\frac{8\pi\varepsilon}{C_{ox}}.\tag{15}$$

The derivative of the right side with respect to $x$ is $1/x+1/(1+x)+\kappa$, which is positive. The right side also runs from $-\infty$ to $+\infty$ for $x>0$. Each gate voltage therefore gives one $x$, and so one $B$. At very low voltage, where $n$ is no longer much larger than $n_i$, holes can no longer be left out of the net charge. Equation (15) still gives the electron density there, because neither carrier is numerous enough to bend the potential. It fails only at negative voltages where holes accumulate: for the wire of section 7 with $V=0$, including holes in equilibrium changes the electron line density by 0.1% at $V_G-\Delta\phi=-0.30$ V and by 5% at $-0.40$ V.

## 6. Two limits

**Weak filling, $x\ll1$ and $\kappa x\ll1$.** The density is nearly uniform. In (15) the last two terms are small and $n_{\max}x\approx n_0$, so

$$N\approx\pi R^2n_i\,e^{q(V_G-\Delta\phi-V)/kT}.$$

The charge fills the whole cross-section and grows exponentially with gate voltage.

**Strong filling, $x\gg1$.** Let $d=R-r\ll R$. Then $1-Br^2\approx(1-BR^2)+2BR\,d$. Dividing by $1-BR^2$ and using the definition of $x$ gives

$$n\approx\frac{n(R)}{(1+2xd/R)^2}.$$

The electrons form a wall layer of thickness about $R/(2x)$. Differentiating (13) and (15) gives the capacitance per length seen by the gate at fixed $V$:

$$q\frac{dN}{dV_G}=C_{ox}\,\frac{\kappa}{\kappa+1/x+1/(1+x)}.\tag{16}$$

It tends to $C_{ox}$ from below. In the device of the next section, a numerical solution of the Poisson problem with the gate attached gave a ratio of 0.95 at 1.5 V. That voltage serves to test the classical limit and is not a realistic operating point for this model.

## 7. A silicon nanowire

Take rough typical values: $R=5$ nm, 2 nm of SiO$_2$, length 200 nm, relative permittivities 11.7 and 3.9, $n_i=10^{10}$ cm$^{-3}$ and 300 K, where $kT/q=25.85$ mV. Set $V=0$ and $V_G-\Delta\phi=0.65$ V.

From (11), $n_{\max}=5.35\times10^{18}$ cm$^{-3}$, so $\ln(n_{\max}/n_i)=20.10$. Also $\kappa=4(11.7/3.9)\ln1.4=4.04$. The root of (15) is $x=1.057$, as the sum shows:

$$20.10+0.06+0.72+4.27=25.15\approx\frac{0.65}{0.02585}.$$

It follows that $BR^2=1.057/2.057=0.514$ and $B=0.0206$ nm$^{-2}$. The axis density is $0.514\,n_{\max}=2.75\times10^{18}$ cm$^{-3}$. The wall density is $(2.057)^2=4.23$ times larger, $1.16\times10^{19}$ cm$^{-3}$.

Equation (13) gives $N=0.4201\times1.057=0.444$ nm$^{-1}$, or $4.4\times10^6$ cm$^{-1}$. The potential rises by $2(kT/q)\ln(1+x)=37$ mV from axis to wall and by 110 mV across the oxide.

By (9) and (13), the charge enclosed within $r$ is proportional to $Br^2/(1-Br^2)$. Setting this to $x/2$ gives $r^2=R^2(1+x)/(2+x)$, so half the electrons lie inside $r=4.1$ nm. For a uniform density that radius would be 3.5 nm. The charge leans towards the wall but still occupies the interior.

At 0.40 V, $x=0.0094$ and the wall density exceeds the axis density by only 2%. The weak-filling formula gives $N=4.12\times10^{-3}$ nm$^{-1}$, about 5% above the full solution, $3.93\times10^{-3}$ nm$^{-1}$.

## 8. What a real nanowire changes

**Confinement is the largest correction found for the 200 nm channel.** It was sized by solving the Schrödinger and Poisson equations self-consistently, with six anisotropic effective-mass valleys, the wire axis along [100], Fermi-Dirac occupation, a hard wall at $R$ and an angle-averaged potential. This is a reference model, not experiment: it omits wall penetration, nonparabolic bands, image charges and exchange-correlation.

At fixed gate voltages of 0.40, 0.65 and 0.80 V, its line density is 0.33, 0.65 and 0.70 of the classical value. By (15), the first factor corresponds to a gate-voltage shift of 29.8 mV (29.0 mV if the purely exponential law is used). Applying that same shift in (15) at 0.65 V would leave 0.81 of the classical charge, not 0.65, so a rigid shift does not describe confinement there. The calculation does not separate the causes of the remaining loss. These factors depend on the hard wall: a finite oxide barrier (3.1 eV, oxide mass $0.4\,m_0$, imposed as a matching condition at $R$) raises them to about 0.40, 0.70 and 0.74.

The profile changes even more than the total. At 0.65 V the quantum density is about $7\times10^{18}$ cm$^{-3}$ in a nearly flat core and falls almost to zero at the hard wall, where the classical density is greatest. The core density exceeds the classical ceiling $n_{\max}$, which is therefore no longer a bound once confinement is included. At this radius, (10) should not be used as a picture of the local density.

**Degeneracy is smaller in the total charge.** Replacing Boltzmann by Fermi-Dirac statistics, without confinement, lowers $N$ by 1.6% at 0.65 V and 2.3% at 0.80 V, relative to the classical value at the same gate voltage. Locally it matters more at the higher voltage: by (14) the classical wall density there is $3.8\times10^{19}$ cm$^{-3}$, above the band's effective density of states, $2.7\times10^{19}$ cm$^{-3}$.

**Ends, leakage and heat.** With mobile charge neglected, and the axial curvature of the potential in the oxide dropped, a disturbance from a channel end decays over about 4 nm, so the middle of a 200 nm channel is well isolated. A WKB estimate with rough oxide parameters gives an escape time through the oxide near $4\times10^{-4}$ s for an oxide mass of $0.4\,m_0$ (from $2\times10^{-5}$ to $6\times10^{-3}$ s for masses between 0.3 and $0.5\,m_0$), against a diffusive transit time near $3\times10^{-11}$ s. Gate leakage therefore barely disturbs the radial equilibrium. At 400 K, with the same gate voltage, work-function offset and band gap, the classical $N$ rises by 17%, to 0.52 nm$^{-1}$. In real silicon the gap narrows on heating and $n_i$ grows faster; with an empirical $n_i(T)$ and the same offset, the rise is about 28%, to 0.57 nm$^{-1}$.

**Comparison with real devices.** A diameter of 10 nm is in the range of fabricated silicon nanowires. The 200 nm length is far greater than in advanced logic transistors, whose gates are roughly 10 to 20 nm long, and 2 nm of SiO$_2$ is electrically thick for them. Some such devices use flat sheets rather than round wires. In a 20 nm channel with this cross-section, the middle is only 10 nm from each end. At low gate voltage, where the channel is nearly empty, an end disturbance is still roughly $e^{-10/4}\approx0.1$ of its starting size there, and the long-channel formula fails. The two ends add up, and the density depends exponentially on the potential. In a classical axisymmetric Poisson solution with $V=0$ and the channel ends held at $\psi=0.56$ to $0.60$ V, the charge per length at mid-channel is 2.4 to 2.7 times the long-channel value at a gate voltage of 0.40 V, and more than ten times at 0.20 V. At 0.65 V the mobile electrons screen small disturbances: a linearised estimate with the classical density shortens the decay length to about 1.7 nm. In the same classical short-channel solution, the ends then raise the mid-channel charge by only about 1%. The loss of charge from quantum effects found for the long channel, 35% with a hard wall and about 30% with a finite barrier, is the larger concern there. The remaining values are in the numerical output.

## Computed values

```
Radius 5.0 nm, oxide 2.0 nm, length 200 nm
Temperature 300 K, kT/q = 25.852 mV
Relative permittivity: channel 11.7, oxide 3.9
Intrinsic density (rough) = 1.00e+10 cm^-3
Masses (rough): long. 0.92, trans. 0.19 m0
Radial integration: max relative density error = 1.9e-11
Radius where u=12, in Debye lengths L = 2.82492
Divergence radius sqrt(8), in L = 2.82843
Ceiling of axis density = 5.349e+18 cm^-3
Line density unit 8 pi eps kT/q^2 = 0.4201 nm^-1
Oxide capacitance = 644.83 pF/m
kappa = 8 pi eps/C_ox = 4.0377
Gate table: vg (V), x, B R^2, N (nm^-1), N_FD/N, N_quantum/N
  0.40  9.3538e-03  9.2672e-03  3.9296e-03  0.9994  0.3258
  0.65  1.0572e+00  5.1390e-01  4.4413e-01  0.9841  0.6490
  0.80  2.2028e+00  6.8777e-01  9.2540e-01  0.9766  0.7016
MAIN CASE vg = 0.65 V
B = 0.02056 nm^-2, 1/sqrt(B) = 6.975 nm
Debye length L on axis = 2.466 nm
Classical density at r = 0.0 nm: 2.749e+18 cm^-3
Classical density at r = 2.5 nm: 3.619e+18 cm^-3
Classical density at r = 4.0 nm: 6.103e+18 cm^-3
Classical density at r = 5.0 nm: 1.163e+19 cm^-3
Wall/axis density ratio = 4.232
Line density = 4.441e+06 cm^-1
Potential: axis 0.5024 V, wall 0.5396 V
Band bending = 37.30 mV
Oxide voltage = 0.1104 V
Wall field: channel 0.219, oxide 0.656 MV/cm
NEGLECTED EFFECTS, main case unless stated
Band density of states N_c = 2.744e+19 cm^-3
Wall density / N_c = 0.424
Quantum density near axis = 6.798e+18 cm^-3
Quantum peak = 6.875e+18 cm^-3 at r = 1.28 nm
Quantum density at r = 4.9995 nm: 5.4e+11 cm^-3
Small-hbar check, quantum/classical at centre = 0.9999
Subthreshold gate shift by confinement = 29.0 mV
Hole/electron ratio on axis = 1.3e-17
Axial decay length = 3.996 nm
End influence at mid-channel exp(-length/2decay) = 1.4e-11
Axial/radial curvature at 0.05 V drain = 2.9e-04
Oxide barrier (rough) 3.1 eV, mass (rough) 0.4 m0
WKB oxide transmission = 1.5e-10
Escape time = 4.3e-04 s
Diffusive transit time = 2.6e-11 s (mobility 300 cm2/Vs)
At 400 K: n_i = 3.46e+12 cm^-3 (gap 1.12 eV, rough)
At 400 K: B R^2 = 0.4809, N = 0.5188 nm^-1
High-gate slope q dN/dV / C_ox at 1.5 V = 0.9466
```
